\section{From a high-pressure rate constant to $k(E)$}

A thermal rate constant averages the microcanonical rate constant $k(E)$ over the reactant's energy distribution. Apart from a known factor, this average is a Laplace transform in $\beta=1/(k_{\mathrm B}T)$. If the high-pressure rate constant $k_\infty(T)$ is given as a function of temperature, $k(E)$ therefore follows by inverting the transform. This page does the inversion for two forms,
\begin{equation}
k_\infty=A\,e^{-E_a/k_{\mathrm B}T}
\qquad\text{and}\qquad
k_\infty=A\,T^{\,n}e^{-E_a/k_{\mathrm B}T},\quad n>0,
\label{eq:forms}
\end{equation}
and applies both to a model of $\mathrm{CF_4\to CF_3+F}$.

\subsection{Premises and conventions}

\begin{enumerate}
\item $E$ is the internal energy of the reactant, counted from its lowest state. The density of states $\rho(E)$ is zero for $E<0$, positive for $E>0$ and continuous for $E>0$, with a finite limit at $E\to0^+$.
\item The partition function with the same energy zero,
\begin{equation}
Q(\beta)=\int_0^\infty \rho(E)\,e^{-\beta E}\,dE ,
\label{eq:Q}
\end{equation}
is finite for every $\beta>0$.
\item A reactant molecule of energy $E$ reacts with the rate constant $k(E)\ge 0$, whatever its other properties are. States of different angular momentum but equal $E$ are thus lumped together.
\item In the high-pressure limit, collisions keep the reactant energies in a Boltzmann distribution.
\item The chosen form in \eqref{eq:forms} holds at all $T>0$, with constants $A>0$ and $E_a>0$. In the first form $A$ has the unit s$^{-1}$, in the second s$^{-1}$K$^{-n}$.
\end{enumerate}

\subsection{Step 1: the thermal average is a Laplace transform}

By premise 4, the fraction of reactant molecules with energy between $E$ and $E+dE$ is $\rho(E)e^{-\beta E}dE/Q(\beta)$. Each of them reacts with the rate constant $k(E)$, so
\begin{equation}
k_\infty(T)=\frac{1}{Q(\beta)}\int_0^\infty k(E)\,\rho(E)\,e^{-\beta E}\,dE .
\label{eq:average}
\end{equation}
Define the product $f(E)=k(E)\rho(E)$ and multiply by $Q$:
\begin{equation}
\int_0^\infty f(E)\,e^{-\beta E}\,dE=k_\infty(T)\,Q(\beta).
\label{eq:master}
\end{equation}
The right side is known. The task is to find the function $f$ that has it as its Laplace transform, and then to divide by $\rho$.

The answer is unique in the following sense. By Lerch's theorem, two locally integrable functions whose Laplace integrals converge and agree for all sufficiently large $\beta$ are equal almost everywhere. Here the right side of \eqref{eq:master} is finite for every $\beta>0$, so the theorem applies. It is therefore enough to exhibit one function with the required transform. We choose the version of $k(E)$ that is continuous on each side of $E=E_a$.

\subsection{Step 2: the Arrhenius form}

Insert $k_\infty=Ae^{-\beta E_a}$ and \eqref{eq:Q} into the right side of \eqref{eq:master}, naming the integration variable $x$:
\begin{equation}
k_\infty Q=A\int_0^\infty \rho(x)\,e^{-\beta(x+E_a)}\,dx .
\end{equation}
Substitute $E=x+E_a$. The lower limit becomes $E_a$, and $dx=dE$:
\begin{equation}
k_\infty Q=\int_{E_a}^\infty A\,\rho(E-E_a)\,e^{-\beta E}\,dE .
\end{equation}
This is the Laplace transform of a function that vanishes below $E_a$ and equals $A\rho(E-E_a)$ above it. By uniqueness, that function is $f(E)$. Since $\rho(E)>0$ for $E>0$, we may divide:
\begin{equation}
\boxed{\;k(E)=A\,\frac{\rho(E-E_a)}{\rho(E)}\quad(E>E_a),\qquad k(E)=0\quad(0<E<E_a).\;}
\label{eq:arrh}
\end{equation}
The activation energy acts as a threshold, and both densities are those of the reactant. No property of a transition state has entered, because $k_\infty(T)$ carries the information that one would supply.

\subsection{Step 3: the form with a power of $T$}

First write the power of temperature in terms of $\beta$. From $T=1/(k_{\mathrm B}\beta)$,
\begin{equation}
T^{\,n}=\frac{1}{k_{\mathrm B}^{\,n}}\,\beta^{-n}.
\label{eq:Tn}
\end{equation}
The factor $\beta^{-n}$ is itself a Laplace transform. In the definition $\Gamma(n)=\int_0^\infty t^{n-1}e^{-t}dt$, which converges for $n>0$, put $t=\beta y$. This gives
\begin{equation}
\beta^{-n}=\frac{1}{\Gamma(n)}\int_0^\infty y^{\,n-1}e^{-\beta y}\,dy .
\label{eq:gamma}
\end{equation}
Now insert \eqref{eq:Q}, \eqref{eq:Tn} and \eqref{eq:gamma} into the right side of \eqref{eq:master}:
\begin{equation}
k_\infty Q=\frac{A}{k_{\mathrm B}^{\,n}\Gamma(n)}
\int_0^\infty\! dx\,\rho(x)\int_0^\infty\! dy\,y^{\,n-1}\,e^{-\beta(x+y+E_a)} .
\end{equation}
At fixed $x$, replace $y$ by the total energy $E=x+y+E_a$. Then $dy=dE$ and $y=E-E_a-x$, and the condition $y>0$ becomes $E>E_a+x$. The integrand is nonnegative, so Tonelli's theorem allows the order of integration to be exchanged. For given $E>E_a$, the variable $x$ runs from $0$ to $E-E_a$:
\begin{equation}
k_\infty Q=\int_{E_a}^\infty\! dE\,e^{-\beta E}\;
\frac{A}{k_{\mathrm B}^{\,n}\Gamma(n)}\int_0^{E-E_a}\!\rho(x)\,(E-E_a-x)^{n-1}dx .
\end{equation}
The factor multiplying $e^{-\beta E}$ is $f(E)$, by the same uniqueness argument. Hence, for $E>E_a$,
\begin{equation}
\boxed{\;k(E)\,\rho(E)=\frac{A}{k_{\mathrm B}^{\,n}\,\Gamma(n)}
\int_0^{E-E_a}\rho(x)\,(E-E_a-x)^{n-1}\,dx ,\;}
\label{eq:general}
\end{equation}
and $k(E)=0$ for $0<E<E_a$. For $0<n<1$ the integrand diverges at the upper limit, but the integral converges because $n-1>-1$.

\subsection{Three checks you can do by hand}

\paragraph{The limit $n\to0$.} Take $\rho(x)=C x^{s-1}$ with $s\ge1$, and write $z=E-E_a$. The beta integral turns \eqref{eq:general} into
\begin{equation}
k(E)\,\rho(E)=\frac{A\,C}{k_{\mathrm B}^{\,n}}\,\frac{\Gamma(s)}{\Gamma(s+n)}\,z^{\,s+n-1}.
\end{equation}
As $n\to0$ the right side tends to $A\,C z^{s-1}=A\rho(E-E_a)$, which is the Arrhenius result \eqref{eq:arrh}.

\paragraph{The case $n=1$.} Here $\Gamma(1)=1$ and the power in the integrand is unity. With the number of reactant states up to energy $z$, $N(z)=\int_0^z\rho(x)dx$, we get
\begin{equation}
k(E)=\frac{A}{k_{\mathrm B}}\,\frac{N(E-E_a)}{\rho(E)} .
\label{eq:n1}
\end{equation}
If $A=k_{\mathrm B}/h$, this is $N(E-E_a)/[h\rho(E)]$. It has the RRKM form, with $N$ in the place of the transition state's sum of states.

\paragraph{The mean energy of reacting molecules.} The derivation of \eqref{eq:general} shows that a reacting molecule has the energy $E_a+x+y$. Here $x$ is distributed as $\rho(x)e^{-\beta x}$ and $y$ independently as $y^{n-1}e^{-\beta y}$. The mean of $x$ is the thermal mean energy $\langle E\rangle$ of the reactant, and the mean of $y$ is $n/\beta$. Therefore
\begin{equation}
\langle E\rangle_{\text{reacting}}-\langle E\rangle=E_a+n k_{\mathrm B}T=-\frac{d\ln k_\infty}{d\beta}.
\end{equation}
The second equality follows by differentiating $\ln k_\infty=\text{const}-n\ln\beta-\beta E_a$. This is Tolman's relation, so the boxed result has the correct mean energy.

\subsection{Why premise 1 asks for a continuous density}

Suppose instead that the reactant has discrete levels $E_i$ with degeneracies $g_i$ and rate constants $k_i$. The Arrhenius form would then require
\begin{equation}
\sum_i g_i k_i\,e^{-\beta E_i}=A\sum_i g_i\,e^{-\beta(E_i+E_a)}\qquad\text{for all }\beta>0 .
\end{equation}
The exponents of such a series are determined by its sum. Every shifted energy $E_i+E_a$ would therefore have to be a reactant level again. If some shifted energy is not a level, no set of $k_i$ satisfies the condition. A continuous $\rho$ removes this obstacle, and in the model below the rotational energy provides it.

\subsection{Illustration: a model of $\mathrm{CF_4\to CF_3+F}$}

\paragraph{Density of states.} A nonlinear molecule of five atoms has $3\cdot5-6=9$ vibrations. The model treats them as harmonic oscillators: four stretches with an assumed quantum $\epsilon_s=0.15$ eV and five bends with an assumed quantum $\epsilon_b=0.07$ eV. The molecule rotates as a classical rigid body, and its rotational energy counts as part of $E$. Its rotational partition function is proportional to $\beta^{-3/2}$, so by \eqref{eq:gamma} its rotational density of states is $c\,E^{1/2}$ with a constant $c$.

The number of ways to place $i$ quanta in four equal oscillators is $\binom{i+3}{3}$, and for $j$ quanta in five it is $\binom{j+4}{4}$. Define, for $p>0$,
\begin{equation}
S_p(z)=\sum_{i,j\ge0}\binom{i+3}{3}\binom{j+4}{4}\,(z-i\epsilon_s-j\epsilon_b)^{p},
\label{eq:S}
\end{equation}
where the sum includes the terms with a positive bracket. Each vibrational level contributes the rotational density at the energy that remains, so
\begin{equation}
\rho(E)=c\,S_{1/2}(E).
\end{equation}
This function is continuous and positive for $E>0$, as premise 1 requires.

\paragraph{Fit 1, Arrhenius.} Assume $A=1$ fs$^{-1}$ and $E_a=5.5$ eV. The constant $c$ cancels in \eqref{eq:arrh}:
\begin{equation}
k^{(0)}(E)=A\,\frac{S_{1/2}(E-E_a)}{S_{1/2}(E)} .
\label{eq:k0}
\end{equation}

\paragraph{Fit 2, with $n=1$.} To see what the premise ``at all $T$'' does, construct a second form that has the same value and the same slope $d\ln k_\infty/d\beta$ at $T_0=2000$ K. Write it as $B\,(T/T_0)\,e^{-E_0/k_{\mathrm B}T}$. Its slope at $T_0$ is $-(E_0+k_{\mathrm B}T_0)$, which must equal $-E_a$. Equality of the values then fixes $B$:
\begin{equation}
E_0=E_a-k_{\mathrm B}T_0,\qquad
B=A\,e^{-(E_a-E_0)/k_{\mathrm B}T_0}=A\,e^{-1}.
\end{equation}
The threshold of the second form is $E_0=5.33$ eV. In \eqref{eq:n1} the prefactor $A$ becomes $B/T_0$ and $E_a$ becomes $E_0$. Integrating $\rho$ term by term gives $N(z)=\tfrac23\,c\,S_{3/2}(z)$, hence
\begin{equation}
k^{(1)}(E)=\frac{2A}{3e\,k_{\mathrm B}T_0}\,\frac{S_{3/2}(E-E_0)}{S_{1/2}(E)} ,
\label{eq:k1}
\end{equation}
where $e$ is the base of the natural logarithm.

\paragraph{How close are the two thermal rate constants?} With $t=T/T_0$, the second form divided by the first is
\begin{equation}
r(t)=t\,e^{1/t-1},\qquad \frac{d\ln r}{dt}=\frac{t-1}{t^2}.
\end{equation}
The ratio has its minimum, $r=1$, at $t=1$ and grows on both sides. On an interval around $T_0$ the largest deviation therefore occurs at an end. The second form exceeds the first by 0.58 percent at 1800 K and by 0.44 percent at 2200 K. Between these temperatures the two forms agree within one percent.

\paragraph{The microcanonical rate constants.} Evaluating the sums \eqref{eq:S} with energies in eV gives the following table. The sums appear as decimal logarithms of their numerical values.

\begin{center}
\begin{tabular}{lcc}
\hline
 & $E=5.7$ eV & $E=6.5$ eV\\
\hline
$\log_{10}S_{1/2}(E)$ & 10.5 & 11.0\\
$\log_{10}S_{1/2}(E-E_a)$ & 0.834 & 4.48\\
$\log_{10}S_{3/2}(E-E_0)$ & 1.03 & 4.32\\
$k^{(0)}(E)$ in $\mu$s$^{-1}$ & 0.231 & 320\\
$k^{(1)}(E)$ in $\mu$s$^{-1}$ & 0.523 & 313\\
$k^{(1)}/k^{(0)}$ & 2.26 & 0.979\\
\hline
\end{tabular}
\end{center}

At the lower energy the second form gives more than twice the rate constant of the first, although the thermal rate constants agree within one percent over the interval above. Between $E_0$ and $E_a$ the contrast is complete: $k^{(1)}$ is positive there and $k^{(0)}$ is zero.

The inversion is thus unique for a function $k_\infty(T)$ given at all temperatures, while close agreement of two functions on a finite interval does not make their $k(E)$ close. When you use \eqref{eq:arrh} or \eqref{eq:general}, record the form of $k_\infty(T)$ together with $A$, $n$ and $E_a$, because $k(E)$ near threshold depends on that choice.